Langer's Overdamped Saddle-Crossing Rate with an Anisotropic Mobility Matrix

## I. The rate from a steady current

### Definitions and conventions

The state of the system is a vector x with d components. It moves in a smooth potential U(x) at temperature T, and kT is the thermal energy. The motion is overdamped: the velocity is proportional to the force, apart from thermal noise. The proportionality is the mobility matrix M,

dx = −M ∇U dt + noise.

M is real, symmetric and positive definite. The noise increment over dt is Gaussian, with zero mean and covariance 2kT M dt. This covariance makes the Boltzmann distribution stationary. For the moment M is constant.

The probability density p(x, t) obeys the Smoluchowski equation

∂p/∂t = −∇·J,  J = −M (∇U p + kT ∇p).

The first part of the current J is drift and the second is diffusion. For p ∝ exp(−U/kT) they cancel, and J = 0.

The potential has a minimum A, with energy U_A and Hessian H_A (the matrix of second derivatives), which is positive definite. A saddle S, with energy U_S, separates A from another well B. The Hessian at S is called H. It has one negative eigenvalue, μ₁, and d − 1 positive ones. The unit eigenvector belonging to μ₁ is e, so that

H e = μ₁ e,  μ₁ < 0.

The barrier is ΔU = U_S − U_A. The escape rate k is the probability per unit time that a system equilibrated in A leaves through S and settles in B. If there are several separate saddles, their rates add.

The result to be derived is, to leading order in kT/ΔU,

k = (λ/2π) √(det H_A / |det H|) exp(−ΔU/kT),  (1)

where λ is the single positive eigenvalue of −M H. The linearized, noise-free motion at S is

dx/dt = −M H x,

with x measured from S. Thus λ is the rate at which a small displacement from the saddle grows. The bare curvature μ₁ still enters (1) through det H, but it does not by itself set the dynamical factor.

### There is one growing direction

The product of two symmetric matrices need not be symmetric, so it must be shown that −M H has real eigenvalues and one positive eigenvalue. Let M^½ be the positive definite square root of M, and define

A_S = M^½ H M^½.

This matrix is symmetric, so its eigenvalues are real. Since

M H = M^½ A_S M^(−½),

M H and A_S have the same eigenvalues.

To count the negative ones, suppose that A_S had two. Then w·A_S w would be negative for every nonzero w in some plane. With y = M^½ w,

y·H y = w·A_S w,

so H would be negative on a plane too. But H is positive on the space of dimension d − 1 spanned by its other eigenvectors, and a plane must share at least a line with that space. This is a contradiction, so A_S has at most one negative eigenvalue. It has at least one because

det A_S = det M det H < 0.

The negative eigenvalue is −λ. The others are called a₂, …, a_d and are positive.

### The steady state near the saddle

Imagine that systems are supplied inside A and removed in B at a rate that keeps the distribution steady. Write

p = q exp(−U/kT).

Well inside A the distribution has its equilibrium form, so q = 1 there. On the B side q tends to 0. The gradient of p is

∇p = exp(−U/kT) (∇q − q ∇U/kT).

When this is put into J, the terms in q ∇U cancel, leaving

J = −kT exp(−U/kT) M ∇q.  (2)

Away from the source and the sink ∇·J = 0. Differentiating (2) and dividing by −exp(−U/kT) gives

kT ∇·M∇q − ∇U·M∇q = 0.  (3)

The left side is also the mean rate of change of q along a trajectory, by the rule for a function of a diffusing variable. A trajectory therefore keeps its mean value of q until it reaches A, where q = 1, or B, where q = 0. So q(x) is the probability that a system now at x reaches A before B. It is called the committor.

Near S the potential is

U = U_S + ½ x·H x,

and hence ∇U = H x. Introduce coordinates z by

x = M^½ z,  ∇ = M^(−½) ∇_z.

The two terms of (3) become

∇·M∇q = ∇_z²q,

(H x)·M∇q = z·M^½ H M M^(−½) ∇_z q = (A_S z)·∇_z q.

In these coordinates the mobility is isotropic, and the anisotropy has moved into the Hessian. This is why the eigenvalue of A_S, and not that of H, controls the crossing.

Take the axes of z along the eigenvectors of A_S, with z₁ along the one for −λ and A at negative z₁. Equation (3) reads

kT Σᵢ ∂²q/∂zᵢ² + λ z₁ ∂q/∂z₁ − Σ_{i≥2} aᵢ zᵢ ∂q/∂zᵢ = 0.

A function of z₁ alone solves it if

kT q'' + λ z₁ q' = 0.

This is a first-order equation for q', whose solution is

q' = −C exp(−λ z₁²/2kT).

The total change of q from the A side to the B side is −1, so the integral of the exponential, √(2πkT/λ), must equal 1/C:

C = √(λ/2πkT).

The committor changes on the scale √(kT/λ) in z₁: it is 0.84 at z₁ = −√(kT/λ) and 0.16 at z₁ = +√(kT/λ). Equation (1) is a leading-order result because a few times this width must lie inside the region where U is quadratic, and so must the transverse widths √(kT/aᵢ) used below and the thermal widths in the well. A soft, anharmonic stable direction can spoil (1) even when the committor width is small. All these conditions hold as kT → 0, when the widths shrink and the potential stays as it is.

### The flux

The density in z is p det M^½, because dx = det M^½ dz. The component of the current along z₁ is therefore

J₁ = −kT det M^½ exp(−U/kT) q'.

In the z coordinates

U = U_S − ½ λ z₁² + ½ Σ_{i≥2} aᵢ zᵢ².

The factor exp(+λ z₁²/2kT) from the Boltzmann weight cancels the factor exp(−λ z₁²/2kT) in q'. What remains does not depend on z₁:

J₁ = kT det M^½ C exp(−U_S/kT) exp(−Σ_{i≥2} aᵢ zᵢ²/2kT).

The same flux crosses every plane of constant z₁, as a steady state requires. Integration over the d − 1 stable coordinates gives the total flux

F = kT det M^½ √(λ/2πkT) exp(−U_S/kT) (2πkT)^((d−1)/2) / √(a₂⋯a_d).

The product of the stable eigenvalues follows from the determinant:

a₂⋯a_d = |det A_S|/λ = det M |det H|/λ.

The square root of det M cancels det M^½, and the two factors √λ combine to λ. The powers of kT combine as

kT (2πkT)^(−½) (2πkT)^((d−1)/2) = (2πkT)^(d/2)/2π.

Hence

F = (λ/2π) (2πkT)^(d/2) |det H|^(−½) exp(−U_S/kT).  (4)

The population of the well, in the same normalization, is the Gaussian integral about A with q = 1:

N_A = (2πkT)^(d/2) (det H_A)^(−½) exp(−U_A/kT).  (5)

The rate is k = F/N_A. The powers of 2πkT cancel, and (1) follows.

If M varies smoothly with x, the Boltzmann distribution remains stationary when the current keeps the form (2) with M(x), and this form is assumed here. The equation of motion must then carry an extra drift: with the noise strength taken at the start of each step (the Itô reading), it is dx = (−M ∇U + kT ∇·M) dt + noise. Without that term the stationary density is not the Boltzmann one (for one coordinate it is exp(−U/kT)/M(x)), and the mobility in the well would enter the rate as a factor. The committor changes within a layer whose width shrinks as √kT, so M may be replaced there by its value at S to leading order. The population (5) contains no mobility. The mobility in the well therefore does not enter at leading order, provided that the well still equilibrates quickly.

### Three directions at the saddle

In the original coordinates z₁ is proportional to u·x, where u is a multiple of M^(−½) w₁ and w₁ is the eigenvector of A_S for −λ. Applying H M to M^(−½) w₁,

H M M^(−½) w₁ = H M^½ w₁ = M^(−½) A_S w₁ = −λ M^(−½) w₁,

so

H M u = −λ u.  (6)

The planes of constant committor have normal u. By (2) the current is parallel to

v = M u,

and multiplying (6) by M gives M H v = −λ v. So v is the direction in which a displacement grows.

There are thus three directions: e, along which the potential falls most steeply for a given small distance; v, along which the system moves; and u, the normal to the planes of equal commitment. If M e is a multiple of e, all three coincide, since e then satisfies both eigenvalue equations. This happens in particular for an isotropic mobility M = m·1, for which λ = m|μ₁|. With one coordinate, (1) then becomes the overdamped Kramers rate,

k = (m/2π) √(U''_A |U''_S|) exp(−ΔU/kT).

### How far the bare curvature can mislead

Since −λ is the lowest eigenvalue of A_S,

λ = max over w of (−w·A_S w)/(w·w).

Any vector r can be written as r = M^½ w, which turns this into

λ = max over r of (−r·H r)/(r·M⁻¹ r).  (7)

For the second form, note that the inverse of A_S has eigenvalues −1/λ and 1/aᵢ > 0. Therefore

−w·A_S⁻¹ w ≤ (w·w)/λ,

with equality for w = w₁. Put w = M^½ n, which gives w·A_S⁻¹ w = n·H⁻¹ n and w·w = n·M n. When −n·H⁻¹ n is positive one may divide by it, and so

λ = min over n of (n·M n)/(−n·H⁻¹ n),  with −n·H⁻¹ n > 0.  (8)

The maximum in (7) is reached at r = v and the minimum in (8) at n = u. Now insert e in both. Because H e = μ₁e and H⁻¹e = e/μ₁,

|μ₁|/(e·M⁻¹ e) ≤ λ ≤ |μ₁| (e·M e).  (9)

There are two natural ways to attach a mobility to the bare curvature. One uses the velocity along e produced by a force along e, which gives e·M e. The other uses the friction M⁻¹ for motion constrained to e, which gives 1/(e·M⁻¹ e). The first gives an upper bound on the growth rate and the second a lower bound.

For two coordinates with M = diag(M_x, M_y), the growth rate solves

λ² + (M_x H_xx + M_y H_yy) λ + M_x M_y det H = 0.  (10)

Let H_yy be positive. If M_y is very large, the terms proportional to M_y dominate, and

λ → M_x |det H|/H_yy.

Since det H/H_yy = H_xx − H_xy²/H_yy, this is M_x times the magnitude of the (negative) curvature left after y has adjusted to its minimum at each x. It is the one-dimensional free-energy estimate. The choice of n along x in (8) gives the same expression, so this estimate is an upper bound for any M_y.

If M_y tends to zero and H_xx < 0, then λ → M_x|H_xx|: near the saddle the slow coordinate is frozen while x crosses. This is a limit of λ, not of the true rate at a fixed temperature. If y must still move for the system to settle in B, (1) fails in this limit and the rate can fall in proportion to M_y, as in the example of part II. If H_xx > 0, there is no descent at fixed y. The growth rate then vanishes with M_y, as λ → M_y|det H|/H_xx, and the slow coordinate limits the crossing.

## II. The rate from crossings in time, an example, and the assumptions

### Symbols and results carried over

M is the symmetric, positive definite mobility matrix. H is the Hessian at the saddle S, with one negative eigenvalue μ₁ and unit eigenvector e; H_A is the Hessian at the well A. The energies are U_S and U_A, and ΔU = U_S − U_A. The positive eigenvalue of −M H is λ, and u satisfies H M u = −λu. The direction of growth is v = M u. The harmonic population of the well is N_A = (2πkT)^(d/2) (det H_A)^(−½) exp(−U_A/kT). The first derivation gave k = (λ/2π) √(det H_A/|det H|) exp(−ΔU/kT), which is (1). The second derivation uses neither a source nor a sink.

### A coordinate that moves on its own

Take u to be a unit vector pointing away from A, and define

s = u·x,  g = u·M u.

With the linear force at the saddle, the drift of s is

−u·M H x = −(H M u)·x = λ s,

where the symmetry of M and H was used in the first step and (6) in the second. The noise in s has variance 2kT g dt. Thus

ds = λ s dt + noise.  (11)

The other coordinates have dropped out. For the projection e·x this would generally fail: its drift is −(H M e)·x, which is a multiple of e·x only if H M e = c e for some number c. Multiplying by H⁻¹ gives M e = (c/μ₁) e, so M e must be a multiple of e. The bare curvature does not define a closed one-dimensional problem unless that condition holds.

From a starting value s₀, the mean of s grows as s₀ exp(λt). Its variance σ² obeys

dσ²/dt = 2λσ² + 2kT g,

with σ² = 0 at the start. The solution is

σ² = ℓ² (exp(2λt) − 1),  ℓ² = kT g/λ.

### The equilibrium weight of s

To find how many systems start at each s, split the position as

x = s v/g + y,  u·y = 0.

This is consistent because u·v = g. The cross term in x·H x contains y·H v. Since H v = H M u = −λu, this term is −λ y·u = 0. The term in s² has the coefficient

v·H v/g² = −λ (v·u)/g² = −λ/g.

Therefore

U = U_S − ½ (λ/g) s² + ½ y·H⊥ y,

where H⊥ is H restricted to the plane u·y = 0. Because u is a unit vector and v/g has unit component along u, the change of variables is a shear with unit Jacobian. It follows that

det H = −(λ/g) det H⊥.

One negative term has been separated off, and H has one negative eigenvalue, so H⊥ is positive definite. Integration over y gives the equilibrium weight per unit s,

w(s) = W exp(s²/2ℓ²),

W = exp(−U_S/kT) (2πkT)^((d−1)/2) √(λ/(g |det H|)).  (12)

### Counting the crossings

Start with the equilibrium distribution on the A side, s < 0, and nothing on the other side. Let N(t) be the weight found at s > 0 after a time t. A system that starts at s = −r is then at s > 0 with probability

½ erfc( r exp(λt)/(√2 σ) ).

Let ρ = r/(√2 ℓ) and c = (1 − exp(−2λt))^(−½). The argument of the error function becomes cρ, and

N(t) = √2 ℓ W ∫₀^∞ exp(ρ²) ½ erfc(cρ) dρ.

The integral converges because c > 1. Its derivative with respect to c is elementary:

dN/dc = −√2 ℓ W (1/√π) ∫₀^∞ ρ exp(−(c² − 1)ρ²) dρ = −ℓ W / (√(2π) (c² − 1)).

From the definition of c,

dc/dt = −λ exp(−2λt) c³,  c² − 1 = exp(−2λt) c².

Multiplying dN/dc by dc/dt gives

dN/dt = (λ ℓ W/√(2π)) c = (λ ℓ W/√(2π)) / √(1 − exp(−2λt)).  (13)

At short times this diverges as t^(−½), because diffusing systems near s = 0 cross at once and many return. After a few times 1/λ the returns have been counted, and the rate settles to λℓW/√(2π). With (12) and ℓ = √(kT g/λ), the factors g and √λ cancel in the product ℓW:

ℓ W = exp(−U_S/kT) (2πkT)^((d−1)/2) √(kT/|det H|).

Since √kT = (2πkT)^½/√(2π), the settled value is

dN/dt = (λ/2π) (2πkT)^(d/2) |det H|^(−½) exp(−U_S/kT).

This is the flux (4). Division by N_A gives (1) again. For the quadratic potential, λ thus sets both the dynamical factor in the rate and the time after which a crossing can be called complete.

### An oxygen molecule passing a ring in silica

In dry thermal oxidation of silicon, O₂ moves through the oxide from cage to cage. Let x be the position of the molecule along the axis of a ring of the network, and y the displacement of the ring along the same axis. A model potential is

U = E (1 − x²/a²)² + (K/2)(y − c₀x)².

The temperature is 1273 K, so kT = 0.1097 eV. The barrier is E = 1.2 eV, or 10.9 kT, and a = 0.25 nm. Round model values are K = 300 eV/nm², c₀ = −0.4, M_x = 0.04 nm²/(eV ps) and M_y = 0.002 nm²/(eV ps). The negative c₀ means that the molecule pushes the ring away from itself. The wells lie at x = ±a, y = c₀x, and the saddle at the origin.

The second derivative of the first term of U is −4E/a² = −76.8 eV/nm² at the saddle and 8E/a² = 153.6 eV/nm² in the wells. The second term adds Kc₀² = 48 eV/nm² to the xx element, and it gives H_xy = −Kc₀ = 120 eV/nm² and H_yy = 300 eV/nm². Thus H_xx = −28.8 eV/nm² at the saddle. The determinants are K times the first-term curvatures, so √(det H_A/|det H|) = √2.

Equation (10) becomes, with λ in 1/ps,

λ² − 0.552 λ − 1.843 = 0,

λ = 0.276 + √(0.076 + 1.843) = 1.66.

The negative eigenvalue of H is −67.9 eV/nm², and its eigenvector has slope dy/dx = −0.33. The growing direction has slope −0.11: the sluggish ring follows less than the potential alone would suggest. The bounds (9) are 0.96 and 2.47 per ps, and the free-energy estimate is 0.04 × 76.8 = 3.07 per ps, which is 1.85 times λ.

The rate through one window is

k = (1.66 × 10¹² s⁻¹/2π) × 1.414 × 1.775 × 10⁻⁵ = 6.6 × 10⁶ s⁻¹.

Suppose that each cage has four tetrahedrally arranged windows, that a hop covers 2a = 0.5 nm, and that successive hops are uncorrelated. The mean square displacement is then 4k(2a)²t = 6Dt, and

D = 4 × 6.64 × 10⁶ s⁻¹ × (5 × 10⁻⁸ cm)²/6 = 1.1 × 10⁻⁸ cm²/s.

For the real process, an activation energy near 1.2 eV and a diffusivity of order 10⁻⁸ cm²/s near 1000 °C are rough typical values. The model's agreement is no evidence for it, because its mobilities were chosen freely. The ring shift of 0.1 nm in the wells is probably large for a real network. The coupling was also chosen freely. If the molecule felt only the ring, through a force that depends on x − y, then H_xy = −H_xx, whereas here H_xx + H_xy = 91 eV/nm². With that rule, the same H_yy and the same relaxed curvature of −76.8 eV/nm², H_xx is −63.4 eV/nm², λ is 2.6 per ps, and the free-energy estimate is 1.17 times λ rather than 1.85. The model also keeps only an axial shift of the ring. The opening of a mirror-symmetric ring is even in x and gives no H_xy at the saddle, and the transverse motion of the molecule, whose confinement in the ring enters the ratio of determinants, is left out. Silica glass also breaks the assumption of a single barrier. For a Gaussian spread of standard deviation 0.1 eV at a fixed prefactor, the mean rate rises by a factor exp(0.1²/(2 × 0.1097²)) = 1.5. The diffusivity need not follow this mean, since a molecule must also pass poor windows. An error of 0.1 eV in the barrier itself changes the rate by a factor of 2.5.

### What each derivation assumes

Both derivations take M symmetric, the noise without memory, the well in equilibrium, and U quadratic around an isolated saddle. Through N_A, both also take U quadratic around the minimum A. If det H = 0 a harmonic integral diverges and (1) fails. When a positive curvature vanishes, (1) diverges. When μ₁ vanishes, λ vanishes with it by (9) and (1) goes to zero as √|μ₁|. In both cases the higher-order terms of U set the rate.

They use the quadratic region differently. The steady-current derivation assumes that the committor comes close to 1 and 0 inside it. It needs no particular time, but it does need a steady supply and removal that leave the saddle region undisturbed. The crossing derivation starts from equilibrium on one side and needs a time window. By (13) the relative excess over the settled rate is about ½ exp(−2λt), so t must exceed 1/λ. The starting points that matter, however, reach out to distances of order ℓ exp(λt), which must still lie in the quadratic region. Both requirements can be met if ℓ is small compared with that region, which is again the limit of small kT. In the example at 1273 K they are met only marginally: ℓ corresponds to x ≈ 0.05 nm along v, and at t = 1/λ the starting points reach x ≈ 0.13 nm, where the quartic term of U is already about 0.7 kT. That the settled rate then persists until an appreciable part of the well has emptied is an assumption of separated time scales, not a result of the local calculation.

The cost of the quadratic approximation can be found by solving the Smoluchowski equation for the full model potential. It was discretized on a grid with rates that obey detailed balance, the slowest relaxation rate was found by inverse iteration, and two grid spacings were extrapolated to zero. With two equal wells, this relaxation rate is 2k. At 1273 K it gives k = 5.9 × 10⁶ s⁻¹, or 0.89 of the value from (1). A small part of this comes from the well, whose exact population is 1.02 times the harmonic N_A; the flux itself is 0.91 of (4). With the potential and mobilities held fixed, the ratio is 0.86 at E/kT = 8.75 and 0.94 at 16.8. A quadratic fit in kT/E through the three ratios extrapolates to 1.00 at kT = 0.

A high barrier is not always enough at a given temperature. With M_y made 20 times smaller and all else fixed, (10) gives λ = 1.20 per ps, but the grid rate is only 0.37 of (1). The settling time of (13) fails as well: started from equilibrium on the side s < 0, the crossing rate in the full potential is still about 1.8 times its final value at λt = 3 and about 1.2 times at λt = 10, whereas with the original M_y the excess at λt = 3 is about 1%. A probable reason can be read from the potential at y = 0:

U = E − (14.4 eV/nm²) x² + (307 eV/nm⁴) x⁴.

Its minima lie only 14.4²/(4 × 307) = 0.17 eV below the saddle, about 1.5 kT. While the ring hardly moves, the molecule can wander out of the region where the quadratic form holds, return, and cross x = 0 many times. The barrier to compare with kT would then be this shallow one, not the full 1.2 eV. With M_y made 200 and 2000 times smaller, λ stays near 1.15 per ps, while the grid rate drops to 0.06 and 0.007 of (1). It is then 0.92 and 0.99 of the rate for one-dimensional diffusion along y on the free energy with x averaged out, a rate proportional to M_y.

A mobility that varies with position changes the rate by 5 to 17% in the cases below, all of which leave M unchanged at the saddle. The largest change exceeds the 11% cost of the quadratic approximation, and it falls to 10% at E/kT = 16.8. When M is multiplied by 1 + x²/a², which doubles it in the wells and leaves it unchanged at the saddle, the grid rate, with the current of the form (2), rises by 5%. Dividing M by the same factor lowers the rate by 5%, and multiplying M by exp(−3x²/a²), which makes it 20 times smaller in the wells, lowers the rate by 17%.

Inertia can be sized from m d²x/dt² + M⁻¹ dx/dt + H x = 0. With a mass of 32 u for the molecule and 360 u for a ring of six SiO₂ units, the growth rate falls by 2%. The assumed friction is strong: friction divided by mass is 75 per ps for the molecule. For the ring it is 134 per ps, against a vibrational frequency √(K/mass) of about 9 per ps, so the ring is also assumed to be strongly overdamped. A real molecule or ring with much weaker friction would not be overdamped, and (1) would not apply. With both frictions ten times weaker, the inertial equation gives a growth rate of 8.3 per ps where the overdamped λ is 16.6, and without friction it gives 11.8 per ps.

Quantum effects in the model are smaller still. Without friction, a normal mode of frequency ω multiplies the classical partition function by ζ/sinh ζ, with ζ = ħω/2kT; for the unstable mode sinh is replaced by sin. The ratio of these factors at the saddle and in the well raises the rate by 0.1%. This figure covers only the two soft modes of the model, about 40 to 130 cm⁻¹. Stiff modes are left out: a mode near 1550 cm⁻¹, like the O–O stretch, that softened by 5% at the saddle would add a quantum factor of about 1.01, on top of the classical factor 1/0.95 = 1.05 that it contributes through the ratio of determinants.
